# Fermi-Level Error from Gaussian Smearing and Its Methfessel-Paxton Cancellation, part 2

The n-type barrier between a metal and a semiconductor is $\Phi_n=E_C-E_F$, with $E_C$ the conduction-band edge at the interface and $E_F$ the metal's sharp Fermi level. Calculations smear the occupations over a width $\sigma$ and report the level $\mu$ that gives the right electron count $N$. The question is how large the shift $\delta=\mu-E_F$ is.

A state at energy $E$ has occupation $f(x)=\int_x^\infty\tilde\delta(y)\,dy$, where $x=(E-\mu)/\sigma$ and $\tilde\delta$ is even with unit area and moments $M_n=\int y^n\tilde\delta(y)\,dy$. The density of states $D(E)$ counts both spins per formula unit. Its integral is $I(E)$, and $I(E_F)=N$. Without an argument, $D$ and its derivatives are taken at $E_F$. For fixed bands, smooth $D$ and a converged sum over wave vectors,

$$N=I(\mu)+\frac{M_2\sigma^2}{2}D'(\mu)+\frac{M_4\sigma^4}{24}D'''(\mu)+O(\sigma^6). \tag{2}$$

Gaussian smearing has $\tilde\delta=e^{-y^2}/\sqrt\pi$ and $f_0(x)=\tfrac12\,\mathrm{erfc}(x)$, which gives

$$\boxed{\;\mu-E_F=-\frac{\sigma^2}{4}\,\frac{D'(E_F)}{D(E_F)}+O(\sigma^4)\;} \tag{3}$$

First-order Methfessel-Paxton (MP) smearing has

$$\tilde\delta_1(y)=\left(\tfrac32-y^2\right)\frac{e^{-y^2}}{\sqrt\pi}. \tag{4}$$

$$f_1(x)=\tfrac12\,\mathrm{erfc}(x)-\frac{x\,e^{-x^2}}{2\sqrt\pi}. \tag{5}$$

$$\boxed{\;\mu-E_F=+\frac{\sigma^4}{32}\,\frac{D'''(E_F)}{D(E_F)}+O(\sigma^6)\;} \tag{6}$$

The model metal, with round values roughly in the regime of TiN, has a flat background of 0.50 states/eV and a Gaussian d peak above $E_F$. At $E_F$ the peak contributes 0.2283 states/eV, so $D=0.7283$ states/eV. The derivatives $D'=0.3964$ states/eV² and $D'''=0.3689$ states/eV⁴ come entirely from the peak. At $\sigma=0.2$ eV the solved shifts are −5.436 meV (Gaussian) and 0.0245 meV (MP). At 0.4 eV they are −21.66 and 0.354 meV.

If the line-up, the step between the average potentials of metal and semiconductor, is held fixed, the computed barrier is $E_C-\mu=\Phi_n-\delta$. The true barrier in the example is 0.50 eV. Section 8 took the current as thermionic, proportional to $e^{-\Phi_n/k_BT}$, so the prediction is wrong by the factor $e^{\delta/k_BT}$. At 300 K, $k_BT=25.85$ meV, and the Gaussian factors are 0.81 and 0.43 for the two widths.

### 9. When the bands respond

In a self-consistent calculation, altered occupations change the density, and the density changes the bands. A model with two groups of states shows the effect. Group $a$ stays fixed relative to the potential used for the line-up. Group $b$ shifts rigidly by $v=U\,\Delta n_b$ when it gains $\Delta n_b$ electrons, with $U>0$.

For Gaussian smearing, the change in the number of $a$ electrons is, to order $\sigma^2$,

$$\Delta n_a=D_a\delta+\frac{\sigma^2}{4}D_a'.$$

Raising the $b$ levels by $v$ has the same effect on their count as lowering $\mu$ by $v$:

$$\Delta n_b=D_b(\delta-v)+\frac{\sigma^2}{4}D_b'.$$

Insert $v=U\Delta n_b$ and collect $\Delta n_b$:

$$\Delta n_b=\frac{D_b\delta+\sigma^2D_b'/4}{1+UD_b}.$$

The total is conserved, $\Delta n_a+\Delta n_b=0$. Multiplying by $1+UD_b$ and solving for $\delta$ gives

$$\delta=-\frac{\sigma^2}{4}\,\frac{D_a'(1+UD_b)+D_b'}{D_a(1+UD_b)+D_b}. \tag{7}$$

For $U=0$ this is the fixed-band result. In general it contains a weighted mean of the logarithmic slopes $D_a'/D_a$ and $D_b'/D_b$, with weights $D_a(1+UD_b)$ and $D_b$. Repulsion shifts the weight towards group $a$.

In the example, let the background be $a$ and the d peak be $b$, with $U=2$ eV per electron. Then $1+UD_b=1.457$, and for $\sigma=0.2$ eV

$$\delta=-0.01\times\frac{0.3964}{0.50\times1.457+0.2283}\ \text{eV}=-4.14\ \text{meV}.$$

The full numerical solution gives −4.13 meV, which is 24% smaller in magnitude than the fixed-band shift.

For MP smearing the terms $\sigma^2D_a'/4$ and $\sigma^2D_b'/4$ are replaced by $-\sigma^4D_a'''/32$ and $-\sigma^4D_b'''/32$. The algebra is otherwise the same, so the quadratic error is still absent. The numerical shift is 0.019 meV.

The argument extends beyond two groups. At fixed potential, the density at each point is a local density of states weighted with $f$, and the expansion of Part I applies to it. If the local density of states is smooth in energy, MP smearing removes the $\sigma^2$ source everywhere. A finite linear response to the remaining source cannot bring the $\sigma^2$ term back. A metal close to an electronic instability has a very large response, and there the leading order may be a poor guide.

### 10. A kink near the Fermi level

The cancellation relied on a smooth $D$. Suppose instead that the slope of $D$ jumps by $\Delta D'$ at a distance $d>0$ above $E_F$. The additional density of states is $\Delta D'(E-E_F-d)$ for $E>E_F+d$ and zero below. It contributes nothing to the sharp count. To leading order we may set $\mu=E_F$ inside $f$, and with $c=d/\sigma$ the smeared count gains

$$\Delta D'\,\sigma^2 g(c),\qquad g(c)=\int_c^\infty(x-c)f(x)\,dx .$$

The level must compensate for this, which adds

$$\delta_{\rm kink}=-\sigma^2\,\frac{\Delta D'}{D}\,g(c). \tag{8}$$

For the Gaussian, integrate by parts with $f_0'=-e^{-x^2}/\sqrt\pi$. The boundary terms vanish, and

$$g_0=\frac12\int_c^\infty(x-c)^2\frac{e^{-x^2}}{\sqrt\pi}dx .$$

Expanding the square requires three integrals of $e^{-x^2}/\sqrt\pi$ from $c$ to infinity. With weight 1 the result is $\tfrac12\mathrm{erfc}\,c$. With weight $x$ it is $e^{-c^2}/(2\sqrt\pi)$. With weight $x^2$ it is $c\,e^{-c^2}/(2\sqrt\pi)+\tfrac14\mathrm{erfc}\,c$. Together,

$$g_0(c)=\left(\frac18+\frac{c^2}{4}\right)\mathrm{erfc}\,c-\frac{c\,e^{-c^2}}{4\sqrt\pi}.$$

For MP, the extra term in $f_1$ subtracts

$$\frac{1}{2\sqrt\pi}\int_c^\infty(x-c)\,x\,e^{-x^2}dx=\frac{1}{4\sqrt\pi}\int_c^\infty e^{-x^2}dx=\frac{\mathrm{erfc}\,c}{8},$$

again by parts. Thus

$$g_1(c)=\frac{c^2}{4}\,\mathrm{erfc}\,c-\frac{c\,e^{-c^2}}{4\sqrt\pi}. \tag{9}$$

This vanishes at $c=0$ and dies out like a Gaussian for large $c$. In between it is not zero, and at fixed $c$ the MP error is again proportional to $\sigma^2$.

Take $\Delta D'/D=1$ eV⁻¹, $d=0.1$ eV and $\sigma=0.2$ eV, so $c=0.5$. Then $g_0=0.0350$ and $g_1=-0.0250$, and (8) gives −1.40 meV and +1.00 meV. The numerical solutions are −1.37 and +1.00 meV. The MP error is about forty times the 0.025 meV found for the smooth model metal at the same width.

The critical points of a three-dimensional band structure commonly produce a stronger singularity, $B\sqrt{E-E_F-d}$ on one side. The same substitution $E=\mu+\sigma x$ then gives a count proportional to $B\sigma^{3/2}$ at fixed $c$. If the density of states has such structure within about $2\sigma$ of $E_F$, the width should be reduced, and the mesh of wave vectors refined with it, until the level no longer changes.

### 11. Why the width is not simply made very small

On a finite mesh of wave vectors, a small $\sigma$ brings back the jumps in the count. Free electrons show the competition clearly. For them $D\propto\sqrt E$, with $E$ measured from the band bottom. Then $D'/D=1/(2E_F)$ and $D'''/D=\tfrac12\cdot\tfrac12\cdot\tfrac32/E_F^3=3/(8E_F^3)$, so

$$\delta_{\rm G}=-\frac{\sigma^2}{8E_F},\qquad \delta_{\rm MP}=\frac{3\sigma^4}{256E_F^3}.$$

With $E_F=5$ eV and $\sigma=0.5$ eV these are −6.25 meV and 0.0059 meV. Direct summation on a mesh of spacing $0.03\,k_F$ gives −6.26 meV and 0.0060 meV, where $k_F$ is the Fermi wave vector.

For a mesh of spacing $h$, Poisson's summation formula writes the error of the sum as Fourier components of the occupation, at lengths $R$ starting from $2\pi/h$. For a sharp sphere of radius $K$, the component is

$$\frac{4\pi}{R^3}(\sin RK-RK\cos RK)\simeq-\frac{4\pi K}{R^2}\cos RK$$

when $RK\gg1$. Smearing averages this over levels $\mu+\sigma y$. Near the Fermi surface $K\simeq k_F+\sigma y/v$, with $v=dE/dk$. The slowly varying prefactor may be kept fixed, and the cosine is multiplied by

$$\int\tilde\delta(y)\cos(qy)\,dy,\qquad q=\frac{R\sigma}{v}.$$

For the Gaussian this is $e^{-q^2/4}$. Multiplying the integrand by $y^2$ amounts to applying $-d^2/dq^2$, which gives $(\tfrac12-\tfrac{q^2}4)e^{-q^2/4}$. For MP the factor is therefore $(1+\tfrac{q^2}{4})e^{-q^2/4}$. A larger width suppresses the sampling error strongly in both schemes, but less in MP: at 1 eV in the table below, the MP scatter is about six times the Gaussian one. The factors above would give eleven. They take $K$ as linear in energy, which is accurate at 0.5 eV on that mesh but too crude at 1 eV.

On a coarse mesh with $h=0.1\,k_F$, eight random displacements of the mesh gave these results, with the same displacements in each row:

| scheme, $\sigma$ | mean error (meV) | scatter (meV) |
|---|---|---|
| Gaussian, 0.1 eV | −3.7 | 2.4 |
| Gaussian, 1.0 eV | −25.2 | 0.0003 |
| MP, 1.0 eV | 0.10 | 0.0019 |

The narrow Gaussian has a smearing error of only −0.25 meV by the formula above. The rest of its mean is sampling error: the count at fixed $\mu$ would average out over all displacements, but eight are too few. They also understate the scatter: with 120 displacements the mean is −0.7 meV and the scatter 6.0 meV. That mean still carries a statistical uncertainty of about 0.5 meV; 512 evenly spread displacements give −0.27 meV, close to the formula. The scatters in the two 1 eV rows are likewise low by about a factor of two: evenly spread displacements give about 0.0007 and 0.004 meV, with a ratio still near six. The wide Gaussian has almost no scatter but a large systematic shift. Wide MP smearing makes both small here, where $D$ is smooth and the band bottom is five widths away.

### 12. Limits set by the contact itself

In an interface calculation, the same smearing also acts on the semiconductor. The occupation at the conduction-band edge is $f(\Phi/\sigma)$, with $\Phi$ the computed barrier. At $\sigma=0.2$ eV it is $1.8\times10^{-4}$ for the Gaussian and $-1.2\times10^{-3}$ for MP. At 0.4 eV it is 0.033 and −0.035. MP smearing thus cures the metal's level without keeping the semiconductor free of false charge. That requires $\sigma$ well below the barrier. How this charge alters the interface dipole is not included in the numbers above.

Real thermal broadening is a physical effect and should not be cancelled. For the Fermi-Dirac function, $\tilde\delta=-f'$ and $\sigma=k_BT$. Integration by parts and the expansion $1/(e^y+1)=\sum_{n\ge1}(-1)^{n+1}e^{-ny}$ give

$$M_2=4\int_0^\infty\frac{y\,dy}{e^y+1}=4\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{3}.$$

The shift is $-(\pi^2/6)(k_BT)^2D'/D=-0.60$ meV at 300 K.

The semiconductor also lowers the barrier seen by the current. Let it have doping $N_d=10^{16}$ cm⁻³, relative permittivity 12 and effective mass $0.3\,m_e$. The effective density of states is $4.1\times10^{18}$ cm⁻³, far above the doping, so the carriers are non-degenerate. The bulk band edge lies 0.156 eV above the Fermi level, which leaves a band bending of $qV_b=0.344$ eV, where $q$ is the elementary charge. In a depletion layer of width $W$ and permittivity $\epsilon$, $V_b=qN_dW^2/2\epsilon$ and the interface field is $F=qN_dW/\epsilon=\sqrt{2qN_dV_b/\epsilon}=0.032$ MV/cm. The mobile carriers at the edge of the layer are neglected here; they would reduce the field by about 4% and the barrier lowering found below by about 2%.

An electron at distance $z$ from the metal has its energy lowered by $q^2/(16\pi\epsilon z)+qFz$, through its image and the field. The top of the barrier is where this sum is smallest, and the lowering there is

$$q\sqrt{\frac{qF}{4\pi\epsilon}}=19.7\ \text{meV}.$$

This is comparable with the Gaussian error at $\sigma=0.4$ eV and has the opposite sign.

For tunnelling at the energy of the bulk band edge, the barrier is $q^2N_d(W-z)^2/2\epsilon$. With effective mass $m$, the semiclassical exponent is

$$\frac2\hbar\int_0^W\!\sqrt{\frac{mq^2N_d}{\epsilon}}\,(W-z)\,dz=\frac{qV_b}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N_d}{m\epsilon}},$$

where $W^2=2\epsilon V_b/(qN_d)$ was used. Here $E_{00}=0.98$ meV, far below $k_BT$, so the thermionic estimate of section 8 is reasonable.

### 13. The model beside a real contact

The model shares with TiN a Fermi level on the rising flank of the Ti 3d states. Its slope of 0.54 eV⁻¹ is a rough choice, and the Gaussian shifts scale with it. The MP shifts depend on the third derivative of $D$ instead, which is equally a property of the chosen peak. Real TiN films can depart from the ideal composition. If the electron count changed by 0.05 per formula unit in rigid bands, the level would move by about $0.05/0.728=0.07$ eV relative to those bands, more than any smearing error found here. The doping is low for a contact meant to have small resistance. At $10^{19}$ cm⁻³, $E_{00}$ would be $\sqrt{1000}$ times larger, about 31 meV, and the semiconductor would be degenerate. Tunnelling would then matter and the current factors of section 8 would no longer apply. The density functional brings its own error: semilocal functionals underestimate semiconductor gaps, often by several tenths of an electronvolt, and MP smearing does nothing to correct this. The numerical output below lists the values used.

## Numbers as computed

```
MODEL METAL (round parameters, energies from EF)
background DOS = 0.50 states/eV per formula unit
d peak: height 2.00 states/eV, centre 2.50 eV, std. deviation 1.20 eV
D(EF) = 0.7283 states/eV, D'(EF) = 0.3964 states/eV^2
D'''(EF) = 0.3689 states/eV^4
D'/D = 0.5443 1/eV, D'''/D = 0.5066 1/eV^3
moments: Gaussian M2 = 1/2, M4 = 3/4; MP M2 = 0, M4 = -3/4
MP coefficients: a = 3/2, b = -1
FERMI-LEVEL SHIFT mu - EF in meV (solved | leading law)
width 0.1 eV: Gaussian -1.360 | -1.361;  MP 0.0016 | 0.0016
width 0.2 eV: Gaussian -5.436 | -5.443;  MP 0.0245 | 0.0253
width 0.4 eV: Gaussian -21.662 | -21.770;  MP 0.3536 | 0.4053
measured power of width: Gaussian 2.000, MP 3.991, Gaussian remainder 4.002
BARRIER, true n-type value 0.500 eV, T = 300 K
width 0.2 eV, Gaussian: barrier 0.50544 eV, current factor 0.8104, band-edge occupation 1.76e-04
width 0.2 eV, MP: barrier 0.49998 eV, current factor 1.0009, band-edge occupation -1.16e-03
width 0.4 eV, Gaussian: barrier 0.52166 eV, current factor 0.4326, band-edge occupation 3.26e-02
width 0.4 eV, MP: barrier 0.49965 eV, current factor 1.0138, band-edge occupation -3.54e-02
SELF-CONSISTENT d-LEVEL SHIFT, width 0.2 eV
U = 2.0 eV per electron
Gaussian: mu - EF = -4.1312 meV
MP: mu - EF = 0.0187 meV
KINK 0.1 eV above EF, slope jump/D = 1 per eV, width 0.2 eV
Gaussian: mu - EF = -1.372 meV
MP: mu - EF = 1.000 meV
FREE ELECTRONS ON A k MESH, EF = 5.0 eV
spacing 0.03 kF, width 0.5 eV (mesh | law), meV:
Gaussian -6.2618 | -6.2500;  MP 0.00595 | 0.00586
spacing 0.10 kF, 8 mesh offsets:
Gaussian, width 0.1 eV: mean error -3.654 meV, scatter 2.3688 meV
Gaussian, width 1.0 eV: mean error -25.193 meV, scatter 0.0003 meV
MP, width 1.0 eV: mean error 0.101 meV, scatter 0.0019 meV
EFFECTS OUTSIDE THE MODEL
kT = 25.85 meV; Fermi-Dirac shift = -0.598 meV (law -0.598 meV)
semiconductor: doping 1.0e+16 cm^-3, permittivity 12, mass 0.3 m_e
conduction-band effective density = 4.12e+18 cm^-3
bulk EC - EF = 0.156 eV, band bending = 0.344 eV
interface field = 0.0322 MV/cm
image-force lowering = 19.7 meV
tunnelling energy E00 = 0.98 meV
```
